# Fastest-Growing Ripple Wavelength on an Ion-Eroded Surface: a numerical check

```python
"""
Result under test: a flat ion-eroded surface whose small disturbances obey
    u_t = -nu u_xx - K u_xxxx      (nu > 0, K > 0)
has its fastest-growing ripple at wavelength 2 pi sqrt(2 K / nu).
u: height disturbance (nm), x: position (nm), t: time (s),
nu: roughening coefficient (nm^2/s), K: smoothing coefficient (nm^4/s),
q: wavenumber (1/nm), sigma(q): growth rate (1/s).
K comes from capillary flow in a thin viscous layer made by the ions.
Example: amorphised carbon under an oblique argon beam, rough parameters.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh, expm
from scipy.optimize import brentq, minimize_scalar

# ---------- rough input parameters ----------
nu = 0.3                 # nm^2/s
depth = 2.0              # nm, ion-affected layer
gamma = 1.0              # J/m^2, surface energy
eta = 2.5e8              # Pa s, viscosity under the beam
flux_cm = 1.0e15         # ions/(cm^2 s), in the plane normal to the beam
angle = 60.0             # degrees from the surface normal
sputter_yield = 1.0      # atoms per ion
density = 2.0            # g/cm^3
molar_mass = 12.011      # g/mol, carbon
exposure = 2400.0        # s
temperature = 300.0      # K
barrier = 1.0            # eV, effective barrier of thermal surface transport
prefactor = 1.0e-3       # cm^2/s, surface diffusion prefactor

# ---------- derived formulas ----------
capillary_speed = gamma / eta * 1e9                  # nm/s
K = capillary_speed * depth**3 / 3                   # nm^4/s
q_star = np.sqrt(nu / (2 * K))
lam_star = 2 * np.pi * np.sqrt(2 * K / nu)
lam_cut = 2 * np.pi * np.sqrt(K / nu)
sigma_star = nu**2 / (4 * K)
efolds = sigma_star * exposure
half = np.sqrt(np.log(2) / (2 * efolds))
q_low, q_high = q_star * np.sqrt(1 - half), q_star * np.sqrt(1 + half)

# ---------- test: linearization of a full geometric erosion law ----------
x, eps, q, th, p, ell, Ks = sp.symbols("x eps q theta p ell K", real=True)
h = eps * sp.cos(q * x)
slope = sp.diff(h, x)
metric = sp.sqrt(1 + slope**2)
kappa = sp.diff(h, x, 2) / metric**3
local = th - sp.atan(slope)                          # local incidence angle
normal_speed = sp.cos(local) * (1 + p * sp.sin(local)**2) * (1 + ell * kappa)
full_law = -metric * normal_speed - Ks * sp.diff(sp.diff(kappa, x) / metric, x)
first_order = sp.diff(full_law, eps).subs(eps, 0)
R_s = sp.sin(th) * (1 + p * sp.sin(th)**2) - 2 * p * sp.sin(th) * sp.cos(th)**2
R_c = ell * sp.cos(th) * (1 + p * sp.sin(th)**2)
expected = (R_c * q**2 - Ks * q**4) * sp.cos(q * x) + R_s * q * sp.sin(q * x)
lin_error = 0.0
for vals in [(0.3, 0.7, 1.0, 2.0, 0.4, 1.3), (1.9, 1.1, 0.4, 0.5, 1.7, 0.6),
             (-0.8, 0.5, 0.2, 3.0, 0.9, 2.2)]:
    point = dict(zip((x, q, th, p, ell, Ks), vals))
    lin_error = max(lin_error, abs(float((first_order - expected).subs(point))))
assert lin_error < 1e-10


# ---------- test: finite-difference evolution of an impulse ----------
def operator(points, dx):
    """Periodic finite-difference matrix of -nu d2/dx2 - K d4/dx4."""
    one = np.eye(points)
    d2 = (np.roll(one, 1, axis=0) + np.roll(one, -1, axis=0) - 2 * one) / dx**2
    return -nu * d2 - K * (d2 @ d2)


def evolve_impulse(dx, length=2000.0):
    """Peak wavelength, half-height wavenumbers and largest growth rate."""
    points = int(round(length / dx))
    rates, modes = eigh(operator(points, dx))
    u = modes @ (np.exp(rates * exposure) * modes[0])
    log_power = 2 * np.log(np.abs(np.fft.rfft(u)) + 1e-300)
    qs = 2 * np.pi * np.arange(len(log_power)) / length
    top = int(np.argmax(log_power))
    a, b, c = np.polyfit(qs[top-1:top+2]**2 - qs[top]**2,
                         log_power[top-1:top+2] - log_power[top], 2)
    peak_q = np.sqrt(qs[top]**2 - b / (2 * a))
    level = log_power[top] + c - b**2 / (4 * a) - np.log(2)
    low = np.interp(level, log_power[:top+1], qs[:top+1])
    high = np.interp(level, log_power[top:top+15][::-1], qs[top:top+15][::-1])
    return 2 * np.pi / peak_q, low, high, rates[-1]


lam_coarse = evolve_impulse(4.0)[0]
lam_fine, low_fine, high_fine, rate_fine = evolve_impulse(2.0)
# Second-order stencils shift the peak by about (q dx)^2/24, 0.2 % at 2 nm.
assert abs(lam_fine / lam_star - 1) < 0.004
assert abs(lam_fine - lam_star) < 0.5 * abs(lam_coarse - lam_star)
assert abs(rate_fine / sigma_star - 1) < 0.002
assert abs(low_fine / q_low - 1) < 0.01 and abs(high_fine / q_high - 1) < 0.01


# ---------- test: shortest ring on which one ripple can grow ----------
def ring_growth(length, points=128):
    wave = np.cos(2 * np.pi * np.arange(points) / points)
    return wave @ operator(points, length / points) @ wave / (wave @ wave)


lam_cut_ring = brentq(ring_growth, 15.0, 100.0)
assert abs(lam_cut_ring / lam_cut - 1) < 0.002

# ---------- neglected effect 1: slope-squared term (g/2) h_x^2 ----------
flux = flux_cm * 1e-14                                         # 1/(nm^2 s)
atom_volume = molar_mass / (density * const.N_A) * 1e21        # nm^3
recession = flux * np.cos(np.radians(angle)) * sputter_yield * atom_volume
g = recession                                                  # assumed; the law above with p = 2 gives 3.2 times this at 60 degrees
points = 24
k = q_star * np.arange(points // 2 + 1)


def nonlinear_rhs(t, height):
    spec = np.fft.rfft(height)
    grad = np.fft.irfft(1j * k * spec, points)
    out = np.fft.irfft((nu * k**2 - K * k**4) * spec, points) + g / 2 * grad**2
    return out - out.mean()


start = 0.3 * np.cos(2 * np.pi * np.arange(points) / points)
run = solve_ivp(nonlinear_rhs, (0, np.log(2 / 0.3) / sigma_star), start,
                method="LSODA", rtol=1e-10, atol=1e-12)
assert run.success
final = run.y[:, -1]
amp = 2 * np.fft.rfft(final)[1].real / points
amp_rate = 2 * np.fft.rfft(nonlinear_rhs(0, final))[1].real / points
loss_run = 1 - amp_rate / (sigma_star * amp)
loss_formula = (g * amp / nu)**2 / 10
# The formula is the leading order in (g A / nu)^2, about 0.1 here.
assert abs(loss_run / loss_formula - 1) < 0.05


# ---------- neglected effect 2: finite depth of the viscous layer ----------
def layer_damping(wavenumber):
    Q = wavenumber * depth
    return (capillary_speed * wavenumber / 2 * (np.sinh(2 * Q) - 2 * Q)
            / (np.cosh(2 * Q) + 1 + 2 * Q**2))


def stokes_damping(wavenumber):
    """Solve w'''' - 2 w'' + w = 0 in Z = q z for the vertical velocity w:
    no slip at the bottom, no shear and capillary pressure at the top."""
    system = np.array([[0, 1, 0, 0], [0, 0, 1, 0], [0, 0, 0, 1], [-1, 0, 2, 0.]])
    free = expm(system * wavenumber * depth)[:, 2:]
    conditions = np.array([free[2] + free[0], free[3] - 3 * free[1]])
    weights = np.linalg.solve(conditions, [0, capillary_speed * wavenumber])
    return -free[0] @ weights


for trial in (0.05, 0.12, 0.4, 1.0):
    assert abs(stokes_damping(trial) / layer_damping(trial) - 1) < 1e-7
q_thin = 0.05 / depth
thin_coefficient = (1 - stokes_damping(q_thin) / (K * q_thin**4)) / 0.05**2
assert abs(thin_coefficient / 1.8 - 1) < 0.02
best = minimize_scalar(lambda w: stokes_damping(w) - nu * w**2,
                       bounds=(0.5 * q_star, 2 * q_star), method="bounded",
                       options={"xatol": 1e-8})
assert best.success and 0.6 * q_star < best.x < 1.9 * q_star
lam_layer = 2 * np.pi / best.x


# ---------- neglected effect 3: thermal surface diffusion ----------
def thermal_K(T):
    kT = const.k * T / const.e                                  # eV
    diffusion = prefactor * 1e14 * np.exp(-barrier / kT)        # nm^2/s
    gamma_eV = gamma / const.e * 1e-18                          # eV/nm^2
    site_density = atom_volume**(-2 / 3)                        # 1/nm^2
    return diffusion * gamma_eV * atom_volume**2 * site_density / kT


T_equal = brentq(lambda T: np.log(thermal_K(T) / K), 200.0, 2000.0)

# ---------- printed numbers ----------
print(f"Input nu: {nu:.2f} nm^2/s")
print(f"Input layer depth: {depth:.1f} nm")
print(f"Input surface energy: {gamma:.1f} J/m^2")
print(f"Input viscosity under beam: {eta:.2e} Pa s")
print(f"Input beam flux: {flux_cm:.1e} ions/(cm^2 s)")
print(f"Input incidence angle: {angle:.0f} degrees")
print(f"Input sputter yield: {sputter_yield:.1f} atoms/ion")
print(f"Input carbon density: {density:.1f} g/cm^3")
print(f"Input exposure time: {exposure:.0f} s")
print(f"Smoothing coefficient K: {K:.3f} nm^4/s")
print(f"Fastest wavenumber q*: {q_star:.4f} 1/nm")
print(f"Fastest wavelength, formula: {lam_star:.2f} nm")
print(f"Fastest wavelength, mesh 4 nm: {lam_coarse:.2f} nm")
print(f"Fastest wavelength, mesh 2 nm: {lam_fine:.2f} nm")
print(f"Mesh shift, 4 to 2 nm: {lam_fine - lam_coarse:.2f} nm")
print(f"Neutral wavelength, formula: {lam_cut:.2f} nm")
print(f"Neutral wavelength, ring test: {lam_cut_ring:.2f} nm")
print(f"Largest growth rate, formula: {sigma_star:.4e} 1/s")
print(f"Largest growth rate, mesh 2 nm: {rate_fine:.4e} 1/s")
print(f"Amplitude e-folding time: {1 / sigma_star:.1f} s")
print(f"Fluence per e-folding: {flux_cm / sigma_star:.2e} ions/cm^2")
print(f"E-foldings in exposure: {efolds:.3f} (no unit)")
print(f"Amplitude gain in exposure: {np.exp(efolds):.1f} (no unit)")
print(f"Total fluence: {flux_cm * exposure:.2e} ions/cm^2")
print(f"Half-height band, short end: {2 * np.pi / q_high:.2f} nm")
print(f"Half-height band, long end: {2 * np.pi / q_low:.2f} nm")
print(f"Band from mesh 2 nm, short end: {2 * np.pi / high_fine:.2f} nm")
print(f"Band from mesh 2 nm, long end: {2 * np.pi / low_fine:.2f} nm")
print(f"Volume per carbon atom: {atom_volume:.5f} nm^3")
print(f"Recession speed, also value assumed for g: {recession:.4f} nm/s")
print(f"Eroded depth in exposure: {recession * exposure:.1f} nm")
print(f"Nonlinear run, final amplitude: {amp:.3f} nm")
print(f"Growth-rate loss there, run: {100 * loss_run:.3f} %")
print(f"Growth-rate loss there, formula: {100 * loss_formula:.3f} %")
print(f"Amplitude scale nu/g: {nu / g:.2f} nm")
print(f"Peak slope at final amplitude: {q_star * amp:.3f} (no unit)")
print(f"q* times layer depth: {q_star * depth:.3f} (no unit)")
print(f"Square of q* times depth: {(q_star * depth)**2:.4f} (no unit)")
print(f"Thin-layer correction coefficient: {thin_coefficient:.3f} (no unit)")
print(f"Wavelength with finite-depth flow: {lam_layer:.2f} nm")
print(f"Change from finite depth: {100 * (lam_layer / lam_star - 1):.1f} %")
print(f"Input thermal barrier: {barrier:.1f} eV")
print(f"Input diffusion prefactor: {prefactor:.1e} cm^2/s")
print(f"Input temperature: {temperature:.0f} K")
print(f"Thermal K at that temperature: {thermal_K(temperature):.2e} nm^4/s")
print(f"Temperature where thermal K = K: {T_equal:.0f} K")
print(f"Linearization error, symbolic test: {lin_error:.1e} (no unit)")
print("PASS")
```

Printed output:

```
Input nu: 0.30 nm^2/s
Input layer depth: 2.0 nm
Input surface energy: 1.0 J/m^2
Input viscosity under beam: 2.50e+08 Pa s
Input beam flux: 1.0e+15 ions/(cm^2 s)
Input incidence angle: 60 degrees
Input sputter yield: 1.0 atoms/ion
Input carbon density: 2.0 g/cm^3
Input exposure time: 2400 s
Smoothing coefficient K: 10.667 nm^4/s
Fastest wavenumber q*: 0.1186 1/nm
Fastest wavelength, formula: 52.98 nm
Fastest wavelength, mesh 4 nm: 52.48 nm
Fastest wavelength, mesh 2 nm: 52.86 nm
Mesh shift, 4 to 2 nm: 0.38 nm
Neutral wavelength, formula: 37.47 nm
Neutral wavelength, ring test: 37.46 nm
Largest growth rate, formula: 2.1094e-03 1/s
Largest growth rate, mesh 2 nm: 2.1092e-03 1/s
Amplitude e-folding time: 474.1 s
Fluence per e-folding: 4.74e+17 ions/cm^2
E-foldings in exposure: 5.062 (no unit)
Amplitude gain in exposure: 158.0 (no unit)
Total fluence: 2.40e+18 ions/cm^2
Half-height band, short end: 47.17 nm
Half-height band, long end: 61.66 nm
Band from mesh 2 nm, short end: 47.07 nm
Band from mesh 2 nm, long end: 61.52 nm
Volume per carbon atom: 0.00997 nm^3
Recession speed, also value assumed for g: 0.0499 nm/s
Eroded depth in exposure: 119.7 nm
Nonlinear run, final amplitude: 1.989 nm
Growth-rate loss there, run: 1.095 %
Growth-rate loss there, formula: 1.093 %
Amplitude scale nu/g: 6.02 nm
Peak slope at final amplitude: 0.236 (no unit)
q* times layer depth: 0.237 (no unit)
Square of q* times depth: 0.0562 (no unit)
Thin-layer correction coefficient: 1.792 (no unit)
Wavelength with finite-depth flow: 48.72 nm
Change from finite depth: -8.0 %
Input thermal barrier: 1.0 eV
Input diffusion prefactor: 1.0e-03 cm^2/s
Input temperature: 300 K
Thermal K at that temperature: 8.23e-07 nm^4/s
Temperature where thermal K = K: 534 K
Linearization error, symbolic test: 4.8e-17 (no unit)
PASS
```
